\section*{Zinc d levels, p–d repulsion and the semilocal gap of ZnO}

\section{Definitions and the claim}

Energies are in eV. The zero is the bare O 2p level, $E_p=0$: the energy of the oxygen p state at the zone centre before it mixes with zinc d states. The bare Zn 3d level lies below it at $E_d=E_p-\Delta$, with $\Delta>0$, and $V$ is the real matrix element joining the two. The orbitals are orthogonal, and coupling is kept between nearest neighbours. The crystal is first taken as zincblende, in which every atom has four neighbours at the corners of a regular tetrahedron.

The upper of the two mixed levels is the valence top $E_v$. Its rise above $E_p$ is the repulsion $\delta=E_v-E_p$. Suppose that a functional places the d level too high by $s$, so that $\Delta$ is the p--d distance it gives and $\Delta+s$ is the correct one. With $E_p$, $V$ and the conduction edge $E_c$ held fixed, it then makes the gap $E_c-E_v$ too small by
\begin{equation}
G=\delta(\Delta)-\delta(\Delta+s),\qquad
\delta(\Delta)=\frac{\sqrt{\Delta^2+4V^2}-\Delta}{2}.
\label{claim}
\end{equation}
This $G$ is positive, but it cannot exceed $\delta(\Delta)$. For the ZnO-like parameters used below it is a minor part of the missing gap.

\section{Why the d level is too high}

In Kohn--Sham theory with a semilocal functional, an orbital energy is the derivative of the total energy with respect to the occupation, $\varepsilon(n)=\partial E/\partial n$. Let $n$ be the number of electrons in the Zn 3d shell. The energy needed to remove one of ten is
\begin{equation}
I=E(9)-E(10)=-\int_9^{10}\varepsilon(n)\,dn .
\label{removal}
\end{equation}
If the level rises as the shell fills, approximately as $\varepsilon(n)=\varepsilon(10)-K(10-n)$ with $K>0$, the integral gives
\begin{equation}
I=-\varepsilon(10)+\frac K2,\qquad\text{so}\qquad \varepsilon(10)=-I+\frac K2 .
\end{equation}
The level of the full shell therefore lies above $-I$ by half the curvature of $E(n)$. The electrostatic energy of the shell charge with itself grows as $n^2$ and makes $K$ positive; semilocal exchange and correlation and the relaxation of the orbitals offset this in part. The electrostatic term is larger for a more compact shell.

A PBE calculation for the free Zn atom (def2-TZVP basis, nonrelativistic, spherical and spin-unpolarized) gives a 3d level at $-10.58$ eV and a removal energy of $18.54$ eV from the difference of total energies. The integral in (\ref{removal}), evaluated by Simpson's rule from the levels at $n=10$, $9.5$ and $9$, also gives $18.54$ eV. The level is too high by $18.54-10.58=7.96$ eV, relative to the removal energy of the same functional. For the more extended 4s shell the error is $9.70-5.83=3.87$ eV. Spin polarization of the ions, left out here, can only lower their energies, and so would reduce both errors.

The free atom does not settle the question for the oxide, because what enters (\ref{claim}) is the position of d relative to O 2p, and the O 2p level has an error of its own. A planar Zn$_2$O$_2$ rhombus, with Zn--O distance 1.90 \AA\ and Zn--Zn distance 2.40 \AA, contains both kinds of level. In the def2-SVP basis the centre of the d levels lies $4.75$ eV below the centre of the O 2p levels in PBE, and $6.44$ eV below it in PBE0, at the same geometry. (The centres are averages over the sixteen highest occupied levels, weighted by the d or p content of each.) PBE0 replaces a quarter of the semilocal exchange by exact exchange, which contains a term that cancels the electrostatic interaction of each occupied orbital with itself. It moves d down by $1.69$ eV relative to p. The basis is small: for the free Zn atom it puts the PBE 3d level 1.1 eV higher than def2-TZVP does. PBE0 is itself approximate, and a molecule is not the crystal. The comparison therefore supports the direction of the shift and does not fix $s$ for the solid.

\section{From four bonds to two levels}

At the zone centre the orbitals of a given kind have the same amplitude in every cell, so the coupling of an O orbital to a Zn orbital is a plain sum over the four bonds. Let $\mathbf u$ be the unit vector from O to Zn along a bond.

A d orbital has the angular form $\mathbf r\cdot Q\mathbf r$, where $Q$ is a symmetric traceless matrix normalized by $\mathrm{Tr}\,Q^2=1$. The d orbital with $\sigma$ symmetry about the bond has $Q_\sigma=\sqrt{3/2}\,(\mathbf u\mathbf u^T-\tfrac13)$. For a unit vector $\mathbf t$ perpendicular to $\mathbf u$, the $\pi$ orbital has $Q_\pi=(\mathbf u\mathbf t^T+\mathbf t\mathbf u^T)/\sqrt2$. The components of a general $Q$ along these are
\begin{equation}
\mathrm{Tr}(QQ_\sigma)=\sqrt{\tfrac32}\;\mathbf u\cdot Q\mathbf u,
\qquad
\mathrm{Tr}(QQ_\pi)=\sqrt2\;\mathbf u\cdot Q\mathbf t ,
\end{equation}
where the first uses $\mathrm{Tr}\,Q=0$. A p orbital pointing along the unit vector $\mathbf a$ has components $\mathbf a\cdot\mathbf u$ and $\mathbf a\cdot\mathbf t$. Symmetry under rotation about the bond and reflection in planes containing it leaves $\sigma$ coupled only to $\sigma$, with strength $V_{pd\sigma}$, and each $\pi$ to its partner, with strength $V_{pd\pi}$. Adding the two directions $\mathbf t$ by means of $\sum_t\mathbf t\mathbf t^T=1-\mathbf u\mathbf u^T$, one bond contributes
\begin{equation}
h=\sqrt{\tfrac32}\,V_{pd\sigma}(\mathbf u\cdot Q\mathbf u)(\mathbf u\cdot\mathbf a)
+\sqrt2\,V_{pd\pi}\left[\mathbf u\cdot Q\mathbf a-(\mathbf u\cdot Q\mathbf u)(\mathbf u\cdot\mathbf a)\right].
\label{bond}
\end{equation}

The four bonds are $(1,1,1)$, $(1,-1,-1)$, $(-1,1,-1)$ and $(-1,-1,1)$, each divided by $\sqrt3$. Their sums are
\begin{equation}
\sum u_i=0,\qquad \sum u_iu_j=\tfrac43\delta_{ij},\qquad
\sum u_iu_ju_k=\frac{4}{3\sqrt3}\ \text{if } i,j,k \text{ all differ, else } 0 .
\label{sums}
\end{equation}
Take $\mathbf a=\hat z$. The term $\mathbf u\cdot Q\mathbf a$ sums to zero by the first relation. In $(\mathbf u\cdot Q\mathbf u)u_z$ the third relation leaves the elements $Q_{xy}=Q_{yx}$, so
\begin{equation}
\sum(\mathbf u\cdot Q\mathbf u)\,u_z=\frac{8}{3\sqrt3}\,Q_{xy}.
\end{equation}
Hence $p_z$ couples to $d_{xy}$ alone among the d orbitals. That orbital has $Q_{xy}=1/\sqrt2$, and inserting this in (\ref{bond}) gives
\begin{align}
V&=\frac{8}{3\sqrt3}\,\frac1{\sqrt2}\left(\sqrt{\tfrac32}\,V_{pd\sigma}-\sqrt2\,V_{pd\pi}\right)\nonumber\\
&=\frac43V_{pd\sigma}-\frac{8}{3\sqrt3}V_{pd\pi}.
\label{V}
\end{align}
By cubic symmetry $p_x$ pairs with $d_{yz}$ and $p_y$ with $d_{zx}$, with the same $V$. These three d orbitals are called $t_2$. The other two, called $e$, have diagonal $Q$ and do not couple to O 2p.

The same sums protect the conduction edge. It is made of Zn 4s and O 2s. The coupling of Zn s to O p is proportional to $\sum\mathbf u=0$, and that of O s to Zn d is proportional to $\sum\mathbf u\cdot Q\mathbf u=\tfrac43\mathrm{Tr}\,Q=0$. In this model a shift of the d level therefore leaves $E_c$ where it is. Zn 4p does couple to O 2p, since $\sum u_iu_j\neq0$; it is left out for now and restored below.

Rocksalt shows what the tetrahedron contributes. There each bond $\mathbf u$ has a partner $-\mathbf u$, expression (\ref{bond}) is odd in $\mathbf u$, and $V=0$ at the zone centre. A d level that is too high does not push up the O 2p state at that point.

\section{The repulsion and its response}

For each p--d pair the amplitudes $c_p$ and $c_d$ obey
\begin{equation}
(E-E_p)c_p=Vc_d,\qquad (E-E_d)c_d=Vc_p .
\label{amps}
\end{equation}
Multiplying the two equations and dividing by $c_pc_d$ gives $(E-E_p)(E-E_d)=V^2$. For the upper level $E-E_p=\delta$ and $E-E_d=\delta+\Delta$, so
\begin{equation}
\delta(\delta+\Delta)=V^2 .
\label{quad}
\end{equation}
The positive root is the $\delta(\Delta)$ of (\ref{claim}). The sign of $V$ does not matter: it sets the relative sign of $c_p$ and $c_d$, and the upper state is the antibonding one in either case.

Write $R=\sqrt{\Delta^2+4V^2}=2\delta+\Delta$, which is the distance between the two mixed levels. From the second equation in (\ref{amps}), $c_p=(\delta+\Delta)c_d/V$. Normalization then gives the d weight of the valence top,
\begin{equation}
w_d=c_d^2=\frac{V^2}{V^2+(\delta+\Delta)^2}
=\frac{\delta}{2\delta+\Delta}=\frac12\left(1-\frac{\Delta}{R}\right),
\end{equation}
where (\ref{quad}) was used to replace $V^2$ and a factor $\delta+\Delta$ was cancelled. The same quantity measures how the valence top follows the d level. At fixed $E_p$, raising $E_d$ lowers $\Delta$, so
\begin{equation}
\frac{dE_v}{dE_d}=-\frac{d\delta}{d\Delta}
=-\frac12\left(\frac{\Delta}{R}-1\right)=w_d .
\label{response}
\end{equation}
A valence top that is one fifth d moves by one fifth of a small shift of the d level. For a finite shift the responses are added up:
\begin{equation}
G=\int_0^s w_d(\Delta+x)\,dx .
\end{equation}
Since $\Delta/R$ grows with $\Delta$, the weight $w_d$ falls as the d level sinks, and the integral lies between its end values times $s$:
\begin{equation}
w_d(\Delta+s)\,s<G<w_d(\Delta)\,s .
\label{bounds}
\end{equation}
As $s\to\infty$ the repulsion $\delta(\Delta+s)$ vanishes and $G\to\delta(\Delta)$. This is the most that lowering the d level can recover.

Two limits show the range of behaviour. For $|V|\ll\Delta$, equation (\ref{quad}) gives $\delta\approx V^2/\Delta$, and
\begin{equation}
G\approx\frac{V^2}{\Delta}-\frac{V^2}{\Delta+s}=\frac{V^2s}{\Delta(\Delta+s)} .
\label{pert}
\end{equation}
The perturbative repulsion is always too large, because (\ref{quad}) says $\delta=V^2/(\Delta+\delta)$. In the opposite limit, $\Delta\ll|V|$, the two levels mix almost equally, $\delta\approx|V|-\Delta/2$ and $w_d\approx\tfrac12$. The valence top then follows half of any shift $s$ that is also small compared with $|V|$.

\section{Numbers in the regime of ZnO}

Take $\Delta=3.00$ eV, $s=3.00$ eV, $V_{pd\sigma}=-1.00$ eV and $V_{pd\pi}=0.45$ eV. These are round values, chosen to give a d depth and a gap close to those of semilocal calculations. Equation (\ref{V}) gives
\begin{equation}
V=-1.333-0.693=-2.026\ \text{eV}.
\end{equation}
With the d level too high, and then lowered by $s$, the repulsion is
\begin{align}
\delta(3)&=\tfrac12\left(\sqrt{9+4(2.026)^2}-3\right)=1.021\ \text{eV},\\
\delta(6)&=\tfrac12\left(\sqrt{36+4(2.026)^2}-6\right)=0.620\ \text{eV}.
\end{align}
The difference is $G=0.401$ eV. The d weight of the valence top falls from 20.2\% to 8.6\%, so the bounds (\ref{bounds}) are 0.26 and 0.61 eV. The perturbative form (\ref{pert}) would give $1.368-0.684=0.684$ eV, which is 71\% above $G$: here $|V|$ is not small compared with $\Delta$.

For the conduction edge, put Zn 4s at $1$ eV and O 2s at $-17$ eV, with a coupling of $-1$ eV per bond, hence $-4$ eV in all. The upper level is $E_c=-8+\sqrt{9^2+4^2}=1.849$ eV. The gap is therefore $1.849-1.021=0.828$ eV with the high d level and $1.849-0.620=1.229$ eV with the lowered one. Diagonalizing the full matrix of s, p and d orbitals, assembled from (\ref{bond}) bond by bond, reproduces these edges. With an O p--Zn s coupling of 1.8 eV and an O s--Zn d coupling of $-0.5$ eV, which act away from the zone centre, both edges stay at the zone centre on a $6\times6\times6$ mesh of wave vectors.

The measured gap of ZnO is roughly 3.4 eV, so about 2.57 eV is missing from the model's semilocal-like gap. The d shift supplies $0.401/2.57$, or 16\%, of it. Removing the p--d repulsion altogether would supply 40\% and leave the gap at 1.849 eV. The rest lies in what the comparison holds fixed: the positions of the O 2p and Zn 4s levels, and the couplings. It includes the derivative discontinuity: the fundamental gap differs from the Kohn--Sham gap by a jump of the exchange-correlation potential when an electron is added, and in a crystal LDA and the common gradient-corrected functionals such as PBE have no such jump. The model does not divide the remainder among its causes.

This bears on the use of DFT+$U$ for ZnO. In its simplest rotationally invariant form the added energy is $\tfrac U2\sum_i n_i(1-n_i)$, whose derivative shifts an orbital by $U(\tfrac12-n_i)$, or $-U/2$ when it is full. The shift $s=3$ eV thus corresponds to $U\approx6$ eV on Zn 3d. Within the model no value of $U$ on the d shell can bring the gap to 3.4 eV, because the gain is capped at $\delta(\Delta)\approx1.0$ eV.

\section{The real crystal and what the model leaves out}

The depth of the d levels can be compared with measurement. In the model the two $e$ levels lie $\delta+\Delta$ below the valence top and the three $t_2$ levels lie $R$ below it. Their mean depth is 4.63 eV before the shift and 6.99 eV after it. These are zone-centre values; averaged over all wave vectors, with the couplings of the previous section, the five bands above O 2s lie about 0.2 eV less deep (before the shift they are strongly mixed with O 2p at some wave vectors, and the centre weighted by d content lies only 4.0 eV deep, against 6.6 eV after the shift). Semilocal calculations for ZnO give roughly 5 eV, and photoemission roughly 7.5 eV, so the comparison is a rough one. To reach a mean depth of 7.5 eV the model needs $s=3.58$ eV, which raises the gain to 0.45 eV. The conclusion does not hinge on the round value of $s$, but it does depend on $V$. Suppose the mean depth is held at 5.0 eV before the shift and 7.5 eV after it, with $\Delta$ and $s$ adjusted to match. Then $|V|=2.4$ eV gives a gain of 0.56 eV and a valence top that is initially 25\% d, while $|V|=3.0$ eV gives 1.29 eV and 43\% d. If $E_c$ is also readjusted, so that the gap before the shift stays at 0.83 eV, these gains are 22\% and 50\% of the missing gap. (With $E_c$ left at 1.849 eV, the second case would start with no gap at all.) The d shift is thus a minor part of the missing gap for the modest d weight chosen here, but not for a strongly mixed valence top.

ZnO normally crystallizes as wurtzite. For ideal tetrahedra and the same nearest-neighbour couplings, diagonalization at the zone centre gives the same gain, 0.401 eV. The lower symmetry of wurtzite does allow the conduction edge some d character once distortion or more distant neighbours are included. In an amorphous film there is no zone centre and the bond angles vary, so the sums (\ref{sums}) hold at best as a local guide, and the single number $V$ has to give way to a distribution.

Other neglected effects can be sized with the same parameters.
\begin{itemize}
\item Zn 4p levels at 9 eV, with $V_{pp\sigma}=2.5$ eV and $V_{pp\pi}=-0.5$ eV, change the gain from 0.401 to 0.440 eV. They also push the valence top down, so that with the other levels unchanged the gap before the shift becomes 1.20 eV and the cap 1.07 eV. Stronger pp couplings raise the gain further: $V_{pp\sigma}=6.3$ eV and $V_{pp\pi}=-1.6$ eV give 0.61 eV.
\item A lowered d shell also contracts. If $|V|$ falls by 10\% along with the shift, the gain rises to 0.510 eV. The 10\% is an assumed figure; it would bring the share of the missing gap to about 20\%.
\item Spin--orbit coupling, with rough constants of 0.13 eV for d and 0.02 eV for p, raises the valence top by 0.011 eV and makes the gain 0.408 eV.
\item Lattice expansion over 300 K, at a rough $5\times10^{-6}$ per kelvin and with $V$ falling as the bond length to the power $-3.5$, lowers the valence top by 8.5 meV through the p--d coupling.
\end{itemize}

Not sized are the self-consistent response of the O 2p and Zn 4s levels to a changed d density, the effect of lattice vibrations on the gap, and excitons, which separate the optical gap from the fundamental one. The first affects how $G$ is to be read. In a self-consistent calculation a correction applied to the d shell also changes the potential felt by the other electrons, so the gap change found there need not equal $G$, nor respect the cap $\delta(\Delta)$, which was derived with $E_p$, $V$ and $E_c$ held fixed. The numerical output below lists the main results.

\section*{Calculated quantities}
\begin{verbatim}
Zn atom, PBE, def2-TZVP, nonrelativistic, spin-unpolarized
3d level: -10.58 eV
3d removal energy from total energies: 18.54 eV
3d removal energy from integrated level: 18.54 eV
3d level too high by: 7.96 eV
4s level: -5.83 eV
4s removal energy: 9.70 eV
4s level too high by: 3.87 eV
Zn2O2 rhombus, def2-SVP, Zn-O 1.90 angstrom, Zn-Zn 2.40 angstrom
d centre below highest occupied level, PBE: 6.22 eV
d centre below highest occupied level, PBE0: 7.86 eV
d centre below O 2p centre, PBE: 4.75 eV
d centre below O 2p centre, PBE0: 6.44 eV
Two-level model with round parameters
bare p-d distance Delta: 3.00 eV
d lowering s: 3.00 eV
V_pd_sigma: -1.00 eV
V_pd_pi: 0.45 eV
zone-centre coupling V: -2.026 eV
repulsion, d too high: 1.021 eV
repulsion, d lowered: 0.620 eV
V^2/Delta, d too high: 1.368 eV
V^2/Delta, d lowered: 0.684 eV
d weight of valence top, d too high: 20.2 %
d weight of valence top, d lowered: 8.6 %
mean d depth, d too high: 4.63 eV
mean d depth, d lowered: 6.99 eV
conduction edge (both cases): 1.849 eV
gap, d too high: 0.828 eV
gap, d lowered: 1.229 eV
gap gain G: 0.401 eV
lower bound on G: 0.257 eV
upper bound on G: 0.607 eV
rough measured gap: 3.4 eV
missing gap: 2.57 eV
share of missing gap from G: 16 %
share if all p-d repulsion vanished: 40 %
rough measured d depth: 7.5 eV
d lowering that gives this depth: 3.58 eV
gap gain for that lowering: 0.45 eV
gap gain in ideal wurtzite: 0.401 eV
valence-top shift in rocksalt at zone centre: 0.000 eV
Neglected effects
gap gain with Zn 4p mixing: 0.440 eV
gap gain if V also falls by 10%: 0.510 eV
valence-top shift by spin-orbit coupling: 0.011 eV
gap gain with spin-orbit coupling: 0.408 eV
valence-top shift by 300 K lattice expansion: -8.5 meV
\end{verbatim}
